\section*{The von Neumann–Wigner codimensions of level crossings}

\section{Definitions and conventions}

Let $H$ be a Hermitian matrix representing an electronic Hamiltonian at fixed nuclei in a finite orthonormal basis. Symmetry restricts $H$ to a real linear space $\mathcal M$ of matrices, called its class, with real dimension $D$. A degeneracy that symmetry enforces throughout the class, such as a Kramers doublet, counts as one level. Let $N$ be the number of levels. A crossing is a point where two neighbouring levels coincide.

The codimension $c$ of the crossing set is $D$ minus the dimension of that set, which is the number of independent real conditions for a crossing. The values to be derived are
\begin{equation}
c=\begin{cases}
1 & \text{levels of different symmetry},\\
2 & \text{real } H,\ \text{same symmetry},\\
3 & \text{complex } H,\ \text{same symmetry},\\
5 & \text{Kramers doublets, no spatial symmetry}.
\end{cases}
\label{eq:claim}
\end{equation}
Here real and complex refer to the block of $H$ within one symmetry species. These are statements about generic members of a class. They do not assert that a given molecule has a crossing.

\section{Real, complex and quaternionic matrices}

Time reversal $T$ is antiunitary: $\langle Ta|Tb\rangle=\langle a|b\rangle^*$. For $n$ electrons with spin, $T^2=(-1)^n$. If spin is left out of the Hamiltonian, complex conjugation serves as $T$, with $T^2=+1$.

\emph{Case $T^2=+1$.} For any state $\phi$, the state $\phi+T\phi$ is unchanged by $T$. If it vanishes, $i\phi$ is unchanged, because $T(i\phi)=-iT\phi=i\phi$. Normalize the invariant state, pass to its orthogonal complement, which $T$ maps to itself, and repeat. This gives a basis with $Ta=a$. If $TH=HT$, then
\begin{equation}
\langle a|H|b\rangle=\langle Ta|THb\rangle^*=\langle Ta|HTb\rangle^*=\langle a|H|b\rangle^* ,
\end{equation}
so $H$ is real symmetric. If spatial symmetry is also present, the same holds within one symmetry species (one row of the representation) when the representation matrices are real, since $T$ then maps the species to itself. If a species and its complex conjugate are distinct, as for the two components of a doubly degenerate level when a threefold axis is the only symmetry, $T$ exchanges them, no antiunitary operation acts within one block, and that block is complex Hermitian.

\emph{No antiunitary symmetry}, as for a molecule without spatial symmetry in a magnetic field. The matrix is complex Hermitian. A field does not always remove every antiunitary symmetry. For a diatomic molecule in a uniform field of any direction, the reflection in the plane containing the axis and the field reverses the field, and $T$ reverses it again. Their product leaves $H$ unchanged and has square $+1$, so $H$ can still be made real.

\emph{Case $T^2=-1$.} Here
\begin{equation}
\langle\phi|T\phi\rangle=\langle T\phi|T^2\phi\rangle^*=-\langle T\phi|\phi\rangle^*=-\langle\phi|T\phi\rangle=0 ,
\end{equation}
so $\phi$ and $T\phi$ are orthogonal, and they have the same energy when $TH=HT$. In a basis of such pairs $T=i\sigma_yK$, up to an irrelevant sign, with $K$ complex conjugation. Each $2\times2$ block $w$ of $H$ between two pairs satisfies $\sigma_yw^*\sigma_y=w$. Write $w=q_0+\boldsymbol{k}\cdot\boldsymbol\sigma$. Since $\sigma_y\boldsymbol\sigma^*\sigma_y=-\boldsymbol\sigma$, the condition gives $q_0^*=q_0$ and $-\boldsymbol k^*=\boldsymbol k$. Thus $\boldsymbol k=i\boldsymbol q$ with real $\boldsymbol q$, and
\begin{equation}
w=q_0+i\boldsymbol q\cdot\boldsymbol\sigma,\qquad q_0,\boldsymbol q\ \text{real}.
\label{eq:quat}
\end{equation}
A diagonal block must also be Hermitian, which forces $\boldsymbol q=0$ and leaves one real number.

In all three cases a diagonal entry holds one real parameter and an off-diagonal entry holds $\beta=1,2,4$ real parameters respectively.

\section{Reduction to the crossing pair}

Let two levels of $H_0$ coincide at energy $E_0$, separated from all others. Let $P_0$ project on all states of these two levels. For $H$ near $H_0$, let $P$ project on the same isolated group of states. With a fixed contour enclosing this group alone,
\begin{equation}
P=\frac{1}{2\pi i}\oint (z-H)^{-1}\,dz ,
\end{equation}
which shows that $P$ is a smooth function of $H$, even where the two levels meet. On the range of $P_0$ define
\begin{equation}
S=P_0PP_0,\qquad L=S^{-1/2}P_0P,\qquad F=LHL^\dagger .
\label{eq:F}
\end{equation}
Near $H_0$, $S$ is close to the identity and therefore invertible. Since
\begin{equation}
LL^\dagger=S^{-1/2}P_0PP_0S^{-1/2}=1
\end{equation}
on the range of $P_0$, and the ranges of $P$ and $P_0$ have equal dimension, $L$ is a unitary map between them. Hence $F$ has the same eigenvalues as $H$ has in the pair. Every symmetry operation commutes with $H$ and $H_0$, hence with $P$, $P_0$ and $S$, so $F$ obeys the same symmetry restrictions as $H$.

A Hermitian matrix whose eigenvalues are all equal is a multiple of the identity. The two levels therefore coincide if and only if the traceless part of $F$ vanishes. It remains to count its components and to show that they are independent.

Set $H=H_0+tV$ with $V\in\mathcal M$, and $P=P_0+tP_1+O(t^2)$. The first-order part of $P^2=P$ is $P_0P_1+P_1P_0=P_1$. Multiplication by $P_0$ on both sides gives $2P_0P_1P_0=P_0P_1P_0$, hence
\begin{equation}
P_0P_1P_0=0,\qquad S=P_0+O(t^2).
\label{eq:p1}
\end{equation}
Because $P$ commutes with $H$, $PHP=PH$. Using $H_0P_0=E_0P_0$ and (\ref{eq:p1}),
\begin{align}
F&=P_0PHP_0+O(t^2)\nonumber\\
&=E_0P_0+t\left(E_0P_0P_1P_0+P_0VP_0\right)+O(t^2)\nonumber\\
&=E_0P_0+t\,P_0VP_0+O(t^2).
\label{eq:first}
\end{align}
Any block $B$ allowed by symmetry on the range of $P_0$ can be obtained as $P_0VP_0$: take $V$ equal to $B$ there and zero elsewhere. The traceless components of $F$ thus have independent first derivatives at $H_0$. By the implicit function theorem, the crossing set of these two levels near $H_0$ is a smooth surface whose codimension is the number of traceless components.

\section{Counting the conditions}

For two levels of the same symmetry,
\begin{equation}
F=e+\begin{pmatrix}\Delta&w\\ w^\dagger&-\Delta\end{pmatrix},
\label{eq:block}
\end{equation}
where $e$ and $\Delta$ are real and $w$ has $\beta$ real components. Therefore
\begin{equation}
c=1+\beta=2,\ 3,\ 5 .
\label{eq:c}
\end{equation}
The gap follows by squaring. In the quaternionic case (\ref{eq:quat}) gives
\begin{equation}
ww^\dagger=(q_0+i\boldsymbol q\cdot\boldsymbol\sigma)(q_0-i\boldsymbol q\cdot\boldsymbol\sigma)=q_0^2+|\boldsymbol q|^2\equiv|w|^2 ,
\end{equation}
and $w^\dagger w$ has the same value. The off-diagonal blocks of $(F-e)^2$ are $\Delta w-w\Delta=0$ and its adjoint, so $(F-e)^2=\Delta^2+|w|^2$. Since $F-e$ is traceless, both signs of the root occur equally often, and the gap is
\begin{equation}
G=2\sqrt{\Delta^2+|w|^2}.
\label{eq:gap}
\end{equation}
The same formula holds for real and complex $w$. To leading order the gap grows linearly with distance from the crossing set in a direction that changes any of these components to first order.

If the two levels have different symmetry, $w=0$ throughout the class. The two levels may then contain different numbers of states, but $F$ is still a single number on each, $e+\Delta$ on one and $e-\Delta$ on the other. The condition $\Delta=0$ remains, and $c=1$. This requires two blocks that can vary independently. Blocks exchanged by time reversal have equal energies everywhere and form one level. It also requires that the displacement preserve the symmetry: if spatial symmetry makes neither level degenerate, a displacement that breaks it can restore $w$, and the count (\ref{eq:c}) then applies. A level that is degenerate by spatial symmetry can also split under such a displacement, and the two-level count is then not sufficient.

\section{A second count from eigenvalues and eigenvectors}

The result can be checked globally. Summing the entries of $H$ gives
\begin{equation}
D=N+\tfrac{\beta}{2}N(N-1).
\label{eq:D}
\end{equation}
The matrices that change the basis within the class form the group $G_N=O(N)$, $U(N)$ or $Sp(N)$, the last being the unitary $2N\times2N$ matrices that commute with $T$. Their generators are anti-Hermitian matrices with $\beta$ real numbers per off-diagonal entry and $\beta-1$ per diagonal entry, since the real part of a diagonal entry is excluded. Hence
\begin{equation}
\dim G_N=\tfrac{\beta}{2}N(N-1)+(\beta-1)N .
\end{equation}
Let $m$ levels coincide and the others be distinct. Basis changes that leave $H$ unaltered act separately within each eigenspace and form $G_m\times G_1^{N-m}$. The matrices with this pattern are labelled by $N-m+1$ energies and by basis changes modulo those that do nothing. The terms in $\beta-1$ cancel, because $N=m+(N-m)$, and the dimension of the set is
\begin{equation}
D_m=N-m+1+\tfrac{\beta}{2}\left[N(N-1)-m(m-1)\right].
\end{equation}
Subtraction from (\ref{eq:D}) gives
\begin{equation}
c_m=D-D_m=(m-1)\left(1+\tfrac{\beta m}{2}\right).
\label{eq:cm}
\end{equation}
For $m=2$ this is (\ref{eq:c}). For four levels the dimensions $(D,D_2)$ are $(10,8)$, $(16,13)$ and $(28,23)$ for real, complex and Kramers matrices. A threefold meeting needs 5, 8 and 14 conditions respectively. If several separate groups of levels coincide, the stabilizer is a product over the groups and their codimensions add, so these sets too are smaller than the set of simple crossings.

\section{From matrices to molecular coordinates}

A molecule supplies a smooth family $H(q)$ with $d$ real coordinates, not the whole of $\mathcal M$. To state what a generic family does, add a constant matrix $V\in\mathcal M$. The family $H(q)+V$ has a crossing at $q$ when
\begin{equation}
V=M-H(q)
\label{eq:V}
\end{equation}
for some $M$ in the crossing set. The pairs $(q,M)$ form a space of dimension $d+D-c$. If $d<c$, this is less than $D$, and a smooth map from a space of lower dimension covers a set of measure zero. Almost every $V$ therefore removes all crossings of this kind. If the class contains several symmetry species, crossings between different species have $c=1$ and can remain whenever $d\ge1$. The sets with further coincidences have larger codimension, and the same argument covers them.

If $d\ge c$, Sard's theorem states that almost every $V$ is a regular value of the map (\ref{eq:V}). Here $M$ is restricted to simple crossings, where no further levels coincide. The solutions $(q,M)$ then form either the empty set or a smooth set of dimension $d+D-c-D=d-c$. At points with further coincidences, several sheets of the crossing set can meet. Since $M=H(q)+V$ is fixed by $q$, $d-c$ is also the dimension of the crossing set in coordinate space.

For a diatomic molecule $d=1$. Generically, levels of the same symmetry do not cross along the bond length, while levels of different symmetry may cross at isolated points. A nonlinear molecule with $d$ internal coordinates and a real Hamiltonian may have seams of dimension $d-2$ where levels of the same symmetry cross. In a triatomic molecule every internal displacement keeps the molecular plane, so spin-free levels of opposite mirror parity can cross on seams of dimension $d-1$, and for Kramers doublets the mirror value $c=3$ derived below applies instead of 5. An additional conserved quantity that was left out of the class divides $H$ into further blocks and can allow crossings that this count would exclude.

An existing crossing is stable when the coordinates change all $c$ traceless components independently to first order. Let $f(q)$ be these components, $J$ their invertible matrix of derivatives with respect to $c$ coordinates, and $\delta$ the small change of $f$ caused by a perturbation that stays within the class $\mathcal M$. To first order the crossing moves by
\begin{equation}
\delta q=-J^{-1}\delta .
\label{eq:shift}
\end{equation}
If $J$ is nearly singular, some small perturbations cause a large shift, and for these the linear argument may fail. The numerical check uses 21 random four-level families in which the smallest singular value of the first-order effect exceeds 0.05; six nearly dependent draws were rejected. After a perturbation of norm 0.001, a local search with $c$ parameters closed the gap to $1.5\times10^{-15}$ or less, which is rounding error. With one parameter fewer, the smallest gap left was $1.5\times10^{-5}$, in the same arbitrary energy unit.

\section{Kramers doublets and spatial symmetry}

Take two real orbitals, each with spin up and down. Let $\tau_i$ be Pauli matrices for the orbital index and $\sigma_i$ those for spin. With $q_0=W$ and $\boldsymbol q=-\boldsymbol\lambda$, (\ref{eq:quat}) and (\ref{eq:block}) become
\begin{equation}
H=e+\Delta\tau_z+W\tau_x+\tau_y\,\boldsymbol\lambda\cdot\boldsymbol\sigma ,
\label{eq:model}
\end{equation}
because the upper right element of $\tau_y$ is $-i$. Here $2\Delta$ is the difference of orbital energies, $W$ is the spin-independent coupling, and $\boldsymbol\lambda$ is the spin-orbit coupling. The gap (\ref{eq:gap}) is
\begin{equation}
G=2\sqrt{\Delta^2+W^2+\lambda_x^2+\lambda_y^2+\lambda_z^2}.
\label{eq:gap5}
\end{equation}
Two of the five conditions are those of the spin-free problem, and spin-orbit coupling adds three.

A mirror plane normal to $z$ lowers the count. For an odd number of electrons the mirror operation $M$ satisfies $M^2=-1$ and commutes with $T$. If $M\phi=i\phi$, then
\begin{equation}
MT\phi=TM\phi=T(i\phi)=-iT\phi .
\end{equation}
Time reversal thus exchanges the two mirror species, and $H$ consists of a block $h$ and its conjugate $h^*$. No antiunitary operation acts within $h$, which is a general complex Hermitian matrix, so $c=3$.

In $C_{2v}$ there is a second mirror $M'$, with $M'^2=-1$ and $MM'=-M'M$. Both $M'$ and $T$ exchange the species of $M$, so $M'T$ acts within each. It is antiunitary, and since $M'$ and $T$ commute,
\begin{equation}
(M'T)^2=M'^2T^2=(-1)(-1)=+1 .
\end{equation}
The block $h$ can therefore be made real, and $c=2$. Spatial symmetry can thus lower the value 5, but not every symmetry does. Inversion commutes with $T$ and has real eigenvalues $\pm1$, so $T$ maps each parity species to itself with $T^2=-1$, and two doublets of equal parity still need five conditions.

The model (\ref{eq:model}) shows which terms disappear. If both orbitals have the same mirror parity, $M=\mp i\sigma_z$. Conjugation by $\sigma_z$ reverses $\sigma_x$ and $\sigma_y$, so $\lambda_x=\lambda_y=0$ and $\Delta,W,\lambda_z$ remain. If the parities are opposite, $M=\mp i\tau_z\sigma_z$. This reverses $\tau_x$ and $\tau_y\sigma_z$ but preserves $\tau_y\sigma_x$ and $\tau_y\sigma_y$, leaving $\Delta,\lambda_x,\lambda_y$. Both cases have three conditions. In $C_{2v}$ with orbitals of equal symmetry, the second mirror acts as $\mp i\sigma_x$ and reverses $\sigma_z$. Then $\lambda_z=0$ as well, and $\Delta,W$ remain.

\section{Worked example}

Let five coordinates $x,y,z,u,v$, in \AA, each control one coefficient of (\ref{eq:model}). With energies in eV, the chosen model parameters are
\begin{align}
\Delta&=-0.20+2.0\,x, & W&=0.05+1.0\,y,\nonumber\\
\lambda_z&=0.12-0.4\,z, & \lambda_x&=0.03+0.2\,u,\nonumber\\
\lambda_y&=0.04-0.2\,v. &&
\label{eq:params}
\end{align}
Coordinates not released are held at zero, and terms forbidden by symmetry are set to zero. Each released coordinate can cancel its own coefficient, so the smallest gap is (\ref{eq:gap5}) evaluated with the coefficients that remain.

\emph{One term.} Without spin-orbit coupling and with orbitals of different symmetry, only $\Delta$ is present. At $x=0$ the gap is $2(0.20)=0.40$ eV. It closes at $x=0.20/2.0=0.10$ \AA.

\emph{Two terms.} With orbitals of the same symmetry, still without spin-orbit coupling, varying $x$ alone leaves $2(0.05)=0.10$ eV. Releasing $y$ closes the gap at $y=-0.05$ \AA.

\emph{Three terms.} With spin-orbit coupling and a mirror plane shared by orbitals of equal parity, varying $x$ and $y$ leaves $2(0.12)=0.24$ eV. Releasing $z$ closes the gap at $z=0.12/0.4=0.30$ \AA.

\emph{Five terms.} Without the mirror plane, the three coordinates $x,y,z$ no longer suffice. They leave
\begin{equation}
G_{\min}=2\sqrt{0.03^2+0.04^2}\ \text{eV}=2(0.05)\ \text{eV}=0.10\ \text{eV}.
\end{equation}
Releasing $u$ removes $\lambda_x$ at $u=-0.15$ \AA\ and leaves $2(0.04)=0.08$ eV. Releasing $v$ as well closes the gap at $v=0.20$ \AA. The crossing lies at
\begin{equation}
(x,y,z,u,v)=(0.10,\,-0.05,\,0.30,\,-0.15,\,0.20)\ \text{\AA}.
\end{equation}
Numerical minimization of the gap, with energies obtained by diagonalizing (\ref{eq:model}), gives the same gaps and the same crossing point. In this model each coordinate acts on a single coefficient, which makes the crossing easy to locate. In a general family the coordinates mix the coefficients, and a sufficient local condition for a stable crossing is the invertibility of $J$ in (\ref{eq:shift}).

\section*{Computed values}
\begin{verbatim}
Four-level matrices (dimensions are pure numbers)
class: dim of class, dim of degenerate set, codimension
  real, different symmetry: 6, 5, 1
  real, same symmetry: 6, 4, 2
  real, no spatial symmetry: 10, 8, 2
  complex: 16, 13, 3
  Kramers, no spatial symmetry: 28, 23, 5
  Kramers, one mirror plane: 16, 13, 3
  Kramers, C2v: 10, 8, 2
Perturbed random families, perturbation norm 0.001 (arb. energy unit)
  families tested: 21, draws rejected as nearly dependent (singular value below 0.05): 6
  largest gap left with c parameters:    1.5e-15
  smallest gap left with c-1 parameters: 1.5e-05
Codimension of a threefold meeting
  real, no spatial symmetry: 5
  complex: 8
  Kramers, no spatial symmetry: 14
Traceless terms allowed in the two-orbital model
  time reversal only: 5 (D, W, lambda_z, lambda_x, lambda_y)
  mirror, equal parity: 3 (D, W, lambda_z)
  mirror, opposite parity: 3 (D, lambda_x, lambda_y)
  C2v, equal symmetry: 2 (D, W)
Model coefficients: offset (eV), slope (eV/angstrom), coordinate
  D: -0.20, 2.0, x
  W: 0.05, 1.0, y
  lambda_z: 0.12, -0.4, z
  lambda_x: 0.03, 0.2, u
  lambda_y: 0.04, -0.2, v
Smallest gap (eV) when the first d coordinates are free, others 0
  1 allowed terms, d = 0: 0.4000
  1 allowed terms, d = 1: 0.0000
  2 allowed terms, d = 1: 0.1000
  2 allowed terms, d = 2: 0.0000
  3 allowed terms, d = 2: 0.2400
  3 allowed terms, d = 3: 0.0000
  5 allowed terms, d = 3: 0.1000
  5 allowed terms, d = 4: 0.0800
  5 allowed terms, d = 5: 0.0000
Crossing point of the five-term model (angstrom)
  x = 0.100, y = -0.050, z = 0.300, u = -0.150, v = 0.200
\end{verbatim}
